# Propagation loss in a surface-wave grating: stopband and peak reflection

## Statement

A grating of $M$ identical strips at pitch $p$, carrying a surface wave of velocity $v$, has the Bragg frequency $f_0=v/2p$, at which the pitch is half a wavelength. Let each strip have the amplitude reflectivity $r$, with $|r|\ll1$. For a lossless grating, coupling-of-modes theory gives the full stopband width $\Delta f_0$ and the centre reflection $\Gamma_0$ as

$$\frac{\Delta f_0}{f_0}=\frac{2|r|}{\pi},\qquad |\Gamma_0|=T\equiv\tanh(M|r|). \tag{1}$$

The assumption examined here is the absence of loss. Let the wave amplitude instead decay uniformly, by a factor $e^{-a}$ per pitch, with $a\ll1$. The corrections are then governed by the ratio of loss to reflection per strip,

$$\varepsilon=\frac{a}{|r|}.$$

**Centre reflection.** The first correction is linear in $\varepsilon$:

$$|\Gamma_0|=T-\varepsilon T^2+O(\varepsilon^2). \tag{2}$$

The grating dissipates the fraction $2\varepsilon|\Gamma_0|$ of the incident power. As strips are added, $|\Gamma_0|$ rises toward $\sqrt{1+\varepsilon^2}-\varepsilon$, which is less than one.

**Stopband.** The sharp edges are rounded. For a semi-infinite grating, the width measured at a fixed reflection level changes at order $\varepsilon^2$, while the reflection at the former edges falls from 1 to $1-\sqrt\varepsilon+O(\varepsilon)$.

**Size.** The last section treats a model of aluminium strips on 42° LiTaO₃ with assumed parameters, for which $\varepsilon$ = 0.0314. Loss lowers the centre reflection of 100 strips in that model from 0.99991 to 0.96899.

## Premises and conventions

The derivation rests on four premises.

1. One mode travels in each direction, and the fields are uniform along the strips.
2. Changes over one pitch are small: $|r|\ll1$, $a\ll1$ and $|f-f_0|\ll f_0$. The products $M|r|$ and $Ma$ are unrestricted.
3. The velocity $v$ in the grating, the reflectivity $r$ and the attenuation are independent of frequency over the band considered.
4. Each strip is a symmetric scatterer that conserves power. All dissipation is assigned to an amplitude attenuation constant $\gamma=a/p$, uniform in space and equal for the two directions.

The time dependence is $e^{i\omega t}$ with $\omega=2\pi f$. The grating occupies $0\le x\le L=Mp$, with one strip in the middle of each cell of length $p$. With $k_0=\pi/p$ and $x_1$ the centre of the first strip, the wave is written

$$A(x)\,e^{-ik_0(x-x_1)}+B(x)\,e^{ik_0(x-x_1)}.$$

The envelopes are normalised so that $|A|^2$ and $|B|^2$ are the forward and backward powers. The detuning and the coupling constant are

$$\delta=\frac{\omega}{v}-k_0=\frac{\pi}{p}\,\frac{f-f_0}{f_0},\qquad \kappa=\frac{|r|}{p}.$$

The phase of the transmission coefficient $t$ of a strip is absorbed in $v$, so that $t=\sqrt{1-|r|^2}$ is real. Power conservation at a symmetric scatterer requires $rt^*+r^*t=0$, which makes $r$, referred to the strip centre, imaginary. We take $r=-i|r|$. The opposite sign reverses the sign of $B$ and changes no magnitude.

## Where the assumption enters

Across one pitch, propagation multiplies the forward envelope by $e^{-(\gamma+i\delta)p}$, and the strip adds $rB$ to it. The backward envelope, followed toward decreasing $x$, acquires the same factor and gains $rA$. Because $2k_0p=2\pi$, every strip contributes with the same phase. To first order in the small quantities of premise 2, $t=1$ and these changes become

$$\frac{dA}{dx}=-sA-i\kappa B,\qquad \frac{dB}{dx}=sB+i\kappa A,\qquad s=\gamma+i\delta. \tag{3}$$

In the derivative of the net power the coupling terms cancel, leaving

$$\frac{d}{dx}\left(|A|^2-|B|^2\right)=-2\gamma\left(|A|^2+|B|^2\right). \tag{4}$$

The lossless assumption is the choice $\gamma=0$, which makes $s$ imaginary and the net power constant along the grating.

Differentiating (3) once more shows that both envelopes are combinations of $e^{\pm qx}$, where

$$q^2=\kappa^2+s^2=\kappa^2+\gamma^2-\delta^2+2i\gamma\delta. \tag{5}$$

Let a wave of unit amplitude arrive from the left and none from the right, so that $A(0)=1$ and $B(L)=0$. The solution is

$$A=\frac{q\cosh q(L-x)+s\sinh q(L-x)}{D},\qquad B=\frac{-i\kappa\sinh q(L-x)}{D},$$

with $D=q\cosh qL+s\sinh qL$. The reflection $\Gamma=B(0)$ and the transmission $\tau=A(L)$ are therefore

$$\Gamma=\frac{-i\kappa\sinh qL}{q\cosh qL+s\sinh qL},\qquad \tau=\frac{q}{q\cosh qL+s\sinh qL}. \tag{6}$$

Each half of (1) follows from one use of $\gamma=0$.

- **The width.** With $\gamma=0$, the quantity $q^2=\kappa^2-\delta^2$ is real and changes sign at $\delta=\pm\kappa$. The solutions are evanescent for $|\delta|<\kappa$, that is for $|f-f_0|/f_0<|r|/\pi$, and propagate outside this interval. Its full relative width is $2|r|/\pi$.
- **The centre reflection.** With $\gamma=0$ and $\delta=0$, the term $s\sinh qL$ vanishes and $q=\kappa$. Then $\Gamma_0=-i\tanh\kappa L$, and $\kappa L=M|r|$.

Loss alters both steps. It gives $q^2$ an imaginary part away from the centre, so that $q$ no longer passes through zero, and it leaves $s=\gamma$ in the denominator at the centre.

## First correction at the centre

Put $\delta=0$, $g=M|r|$ and $\eta=\sqrt{1+\varepsilon^2}$. Since $\gamma/\kappa=\varepsilon$, we have $q=\kappa\eta$, and (6) becomes

$$|\Gamma_0|=\frac{1}{\varepsilon+\eta\coth g\eta},\qquad |\tau_0|=\frac{\eta}{\eta\cosh g\eta+\varepsilon\sinh g\eta}. \tag{7}$$

The factor $\eta=1+\varepsilon^2/2+\dots$ has no linear term, so

$$\frac{1}{|\Gamma_0|}=\coth g+\varepsilon+\frac{\varepsilon^2}{2}\left(\coth g-\frac{g}{\sinh^2g}\right)+O(\varepsilon^3).$$

Inverting the series, with $T=\tanh g$, gives

$$|\Gamma_0|=T-\varepsilon T^2+\varepsilon^2\left[T^3-\frac T2+\frac g2\left(1-T^2\right)\right]+O(\varepsilon^3). \tag{8}$$

This proves (2). The bracket tends to $1/2$ as $g\to\infty$, so the coefficients stay bounded however large the total attenuation $Ma$ becomes. In (7), $\coth g\eta$ decreases monotonically to 1 with increasing $g$. The reflection thus rises with the number of strips toward the ceiling

$$|\Gamma_0|_{\max}=\frac{1}{\eta+\varepsilon}=\sqrt{1+\varepsilon^2}-\varepsilon. \tag{9}$$

### Penetration depth

Because $q$ depends on $s$ through $s^2$, the expansion of (6) to first order in $s$ is

$$\Gamma=-iT\left(1-\frac{sT}{\kappa}\right)+O(s^2).$$

For $s=i\delta$ the bracket is a phase lag $\delta T/\kappa$. The group delay of the lossless grating at its centre frequency is then $-d(\arg\Gamma)/d\omega=T/\kappa v$. This equals the round-trip time to a mirror at the depth

$$L_p=\frac{T}{2\kappa}=\frac{p\,T}{2|r|}. \tag{10}$$

For $s=\gamma$ the same bracket is $1-2\gamma L_p$. The first correction is therefore the attenuation over a round trip to the depth $L_p$. That depth saturates at $p/2|r|$, which is why the correction stops growing with $M$.

### Power budget

By (4), the dissipated fraction of the incident power is $P_d=1-|\Gamma_0|^2-|\tau_0|^2$. Write $d=\eta\cosh g\eta+\varepsilon\sinh g\eta$, so that $|\Gamma_0|=\sinh(g\eta)/d$ and $|\tau_0|=\eta/d$. Using $\eta^2-1=\varepsilon^2$,

$$d^2-\sinh^2g\eta-\eta^2=2\varepsilon\,d\,\sinh g\eta,$$

and division by $d^2$ gives

$$P_d=2\varepsilon|\Gamma_0|. \tag{11}$$

To leading order in $\varepsilon$, the dissipated fraction is $2\varepsilon T$ and the transmitted fraction is $1-T^2$. They are equal when $2T/(1-T^2)=\sinh2g=1/\varepsilon$, that is at the strip number

$$M_*=\frac{1}{2|r|}\operatorname{arsinh}\frac1\varepsilon. \tag{12}$$

To this order, a grating with fewer than $M_*$ strips loses more power through its far end than by dissipation. In a longer grating dissipation is the larger loss.

## First correction to the stopband

With $\gamma>0$ the solutions decay at every frequency, so evanescence no longer defines a band. We define the width as that of the interval in which a semi-infinite grating has a reflection magnitude of at least $\rho$, where $0<\rho<1$.

Choose the root with $\operatorname{Re}q>0$ and let $L\to\infty$ in (6):

$$\Gamma_\infty=\frac{-i\kappa}{q+s}.$$

Substitute $s=\kappa\sinh(u+i\theta)$ with $u>0$ and $|\theta|<\pi/2$. Then $q=\kappa\cosh(u+i\theta)$ and $q+s=\kappa e^{u+i\theta}$, so that $|\Gamma_\infty|=e^{-u}$. The real and imaginary parts of the substitution are

$$\varepsilon=\sinh u\cos\theta,\qquad \frac{\delta}{\kappa}=\cosh u\sin\theta.$$

Eliminating $\theta$ gives

$$\frac{\varepsilon^2}{\sinh^2u}+\frac{(\delta/\kappa)^2}{\cosh^2u}=1. \tag{13}$$

The left side decreases with $u$ and increases with $|\delta|$. Hence $u$ grows with detuning, and $|\Gamma_\infty|$ falls monotonically on both sides of its peak at $f_0$. Setting $u=u_\rho=\ln(1/\rho)$ and solving for $\delta$ gives the full width

$$\frac{\Delta f_\rho}{f_0}=\frac{2|r|}{\pi}\,\cosh u_\rho\,\sqrt{1-\frac{\varepsilon^2}{\sinh^2u_\rho}}. \tag{14}$$

For $\varepsilon=0$ and $\rho\to1$ this returns the width in (1). At a fixed level, and for $\varepsilon\ll\sinh u_\rho$, the relative change caused by loss is

$$\frac{\Delta f_\rho(\varepsilon)}{\Delta f_\rho(0)}-1=-\frac{\varepsilon^2}{2\sinh^2u_\rho}+O(\varepsilon^4). \tag{15}$$

The band closes at $\sinh u_\rho=\varepsilon$, where $\rho$ reaches the ceiling (9).

At the former edges, $\delta=\pm\kappa$, equation (13) reduces to $\sinh^2u=\varepsilon\cosh u$. This is a quadratic in $\cosh u$, with the solution

$$\cosh u=\frac\varepsilon2+\sqrt{1+\frac{\varepsilon^2}{4}}. \tag{16}$$

For small $\varepsilon$ it gives $u\simeq\sqrt\varepsilon$, and so $|\Gamma_\infty|=1-\sqrt\varepsilon+O(\varepsilon)$. The square root belongs to the limit $L\to\infty$ taken first. At finite length the edge reflection follows from (6), and its lossless value, obtained by letting $q\to0$, is $g/\sqrt{1+g^2}$.

## Size for aluminium strips on 42° LiTaO₃

The grating is represented by a model with four assumed parameters:

- velocity $v$ = 4000 m/s;
- pitch $p$ = 1 µm;
- reflectivity per strip $|r|$ = 0.05;
- propagation quality factor $Q$ = 1000.

The results below belong to this model and are not measured properties of the materials.

The quality factor is defined by the decay of the wave energy with time at the rate $2\pi f_0/Q$. Equating this rate to $2\gamma v$ gives

$$a=\frac{\pi}{2Q},\qquad \varepsilon=\frac{\pi}{2Q|r|}=\frac{f_0/Q}{\Delta f_0}.$$

Thus $\varepsilon$ is the ratio of the linewidth $f_0/Q$ to the lossless stopband width. The model has $f_0$ = 2 GHz, $\Delta f_0$ = 63.7 MHz, $a$ = 0.00157 and $\varepsilon$ = 0.0314.

### Centre frequency

| Strips $M$ | Lossless reflection (1) | First order (2) | Full expression (7) | Transmitted power, from (7) | Dissipated power (11) |
|---|---|---|---|---|---|
| 10 | 0.46212 | 0.45541 | 0.45547 | 0.764 | 0.0286 |
| 20 | 0.76159 | 0.74337 | 0.74364 | 0.400 | 0.0467 |
| 40 | 0.96403 | 0.93483 | 0.93531 | 0.0664 | 0.0588 |
| 100 | 0.99991 | 0.96850 | 0.96899 | 1.70 × 10⁻⁴ | 0.0609 |

In each row the first-order term reproduces the full change in reflection to better than one part in fifty. Equation (12) puts the crossover from transmission to dissipation at $M_*$ = 41.5, between the last two rows.

For 100 strips, the first-order term of (8) is −0.0314 and the second-order term is 4.94 × 10⁻⁴. The penetration depth is 10.0 µm in a grating 100 µm long. The reflection loss $-20\log_{10}|\Gamma_0|$ is 7.89 × 10⁻⁴ dB without dissipation and 0.274 dB with it. Further strips cannot raise the reflection above the ceiling of 0.96908.

### Band edges

At the level $\rho$ = 0.9, equation (14) gives a width of 64.0 MHz without loss and 61.1 MHz with loss. The band narrows by 4.53 %, of which the leading term (15) gives 4.43 %.

At the former edges, (16) lowers the reflection of the semi-infinite grating from 1 to 0.837. For 100 strips, (6) gives an edge reflection of 0.885, against 0.981 without loss. In both cases loss removes more reflection at the edges than at the centre.